# First-order effect of weak uniaxial mass anisotropy on Wannier exciton levels

An estimate of an exciton's binding energy in a uniaxial crystal starts with a decision: which single reduced mass goes into the hydrogen formula, and is an anisotropic calculation needed at all? For the AlN-like parameters used below, the mass across the axis gives 50 meV and a weighted mean inverse mass gives 41 meV, with the same dielectric constants. The weighting multiplies the inverse mass along the axis by the ratio of the dielectric constant across the axis to that along it; a plain average would give 38 meV. The weighted mean removes the first-order error from the 1s level. No choice of one mass can reproduce the 2p levels, because anisotropy splits them at first order.

## The model and its reference mass

Take one non-degenerate parabolic electron band and one such hole band, with masses \(m_{e,i}\) and \(m_{h,i}\) along the principal axes. The crystal axis is \(z\). Spin, electron–hole exchange and coupling to other bands are left out. Along each axis the centre of mass separates in the usual way, and the relative motion has

\[
\frac1{\mu_i}=\frac1{m_{e,i}}+\frac1{m_{h,i}} .
\]

At zero total momentum only the relative kinetic energy remains, with reduced masses \(\mu_\perp\) across the axis and \(\mu_\parallel\) along it.

The dielectric constants \(\epsilon_\perp,\epsilon_\parallel\) may differ too. The potential \(\phi\) of a charge \(e\) obeys

\[
\epsilon_\perp(\partial_x^2+\partial_y^2)\phi+\epsilon_\parallel\partial_z^2\phi=-\frac{e}{\epsilon_0}\delta(\mathbf r).
\]

Dividing \(x,y\) by \(\sqrt{\epsilon_\perp}\) and \(z\) by \(\sqrt{\epsilon_\parallel}\) turns the left side into an ordinary Laplacian. The delta function acquires the factor \(1/(\epsilon_\perp\sqrt{\epsilon_\parallel})\). With \(\rho^2=x^2+y^2\), the attraction is therefore

\[
V=-\frac{e^2}{4\pi\epsilon_0}\,
\frac{1}{\epsilon_\perp\sqrt{\epsilon_\parallel}\sqrt{\rho^2/\epsilon_\perp+z^2/\epsilon_\parallel}}
=-\frac{e^2}{4\pi\epsilon_0}\,
\frac{1}{\sqrt{\epsilon_\perp\epsilon_\parallel\rho^2+\epsilon_\perp^2z^2}} .
\]

Now put \(z=\sqrt{\epsilon_\parallel/\epsilon_\perp}\,\zeta\). The root becomes \(\bar\epsilon\sqrt{\rho^2+\zeta^2}\), with \(\bar\epsilon=\sqrt{\epsilon_\perp\epsilon_\parallel}\), so the attraction is isotropic. Since \(p_z^2=(\epsilon_\perp/\epsilon_\parallel)p_\zeta^2\), the inverse mass along the axis becomes

\[
w=\frac{\epsilon_\perp}{\epsilon_\parallel\mu_\parallel}.
\]

From here on \(\zeta\) is again called \(z\). Define the mean inverse mass and the anisotropy:

\[
\frac1{\mu_0}=\frac13\left(\frac2{\mu_\perp}+w\right),\qquad
\beta=\mu_0\left(w-\frac1{\mu_\perp}\right).
\]

Solving these for the two inverse masses gives

\[
\frac1{\mu_\perp}=\frac{1-\beta/3}{\mu_0},\qquad
w=\frac{1+2\beta/3}{\mu_0}.
\]

Both are positive only for \(-3/2<\beta<3\). Positive \(\beta\) means easier motion along the stretched axis.

With masses in free-electron units, \(\mathrm{Ry}^*=\mathrm{Ry}\,\mu_0/\bar\epsilon^2\) and \(a=a_0\bar\epsilon/\mu_0\), where Ry is the hydrogen Rydberg for infinite nuclear mass and \(a_0\) the Bohr radius. Measuring length in \(a\), momentum in \(\hbar/a\) and energy in \(2\,\mathrm{Ry}^*\),

\[
H=\frac12\left(1-\frac\beta3\right)(p_x^2+p_y^2)
+\frac12\left(1+\frac{2\beta}3\right)p_z^2-\frac1r .
\]

## First derivation: a traceless kinetic perturbation

Write \(p_x^2+p_y^2=p^2-p_z^2\). The coefficient of \(p_z^2\) becomes \(\frac12(1+2\beta/3-1+\beta/3)=\beta/2\), and hence

\[
H=H_0+W,\qquad H_0=\frac{p^2}2-\frac1r,\qquad
W=\frac\beta2\left(p_z^2-\frac{p^2}3\right).
\]

The tensor contracted with \(p_ip_j\) in \(W\) has diagonal \((-\frac13,-\frac13,\frac23)\beta/2\), whose trace is zero. This is a quadrupole in momentum space.

**The s levels.** An s state has no preferred direction, so \(\langle p_x^2\rangle=\langle p_y^2\rangle=\langle p_z^2\rangle=\langle p^2\rangle/3\), and \(\langle W\rangle=0\). For 1s, which is non-degenerate apart from spin, this is the whole first-order shift.

The result depends on the reference. Had \(\mu_\perp\) been used, the perturbation would have been \(\frac12(w-1/\mu_\perp)p_z^2\), which has a trace and a non-zero average in 1s. That shift corrects a poorly chosen starting energy. The statement that 1s does not move means that it does not move at first order when \(\mu_0\) is held fixed.

**The n=2 levels.** The states 2s and 2p are degenerate under \(H_0\), so the full \(4\times4\) matrix of \(W\) is needed. \(W\) is even under inversion, which forbids 2s–2p elements. It is symmetric about \(z\), which forbids elements between different \(m\). The matrix is therefore diagonal, and its 2s entry is zero by the argument above.

A Fourier transform commutes with rotations, so a 2p state has the same angular factor in momentum space as in position space. With \(c=\cos\theta\),

\[
m=0:\quad\langle c^2\rangle=\frac{\int_{-1}^1c^4dc}{\int_{-1}^1c^2dc}=\frac{2/5}{2/3}=\frac35,
\]

\[
m=\pm1:\quad\langle c^2\rangle=\frac{\int_{-1}^1c^2(1-c^2)dc}{\int_{-1}^1(1-c^2)dc}=\frac{4/15}{4/3}=\frac15 .
\]

Subtracting \(1/3\) gives \(4/15\) and \(-2/15\).

The size of \(\langle p^2\rangle\) follows from scaling. Compress an eigenfunction by a factor \(\lambda\): its energy becomes \(\lambda^2\langle T\rangle+\lambda\langle V\rangle\), where \(T=p^2/2\) and \(V=-1/r\). This is stationary at \(\lambda=1\), so \(2\langle T\rangle+\langle V\rangle=0\) and \(\langle T\rangle=-E\). For \(n=2\), \(E=-\mathrm{Ry}^*/4\). Since \(W=\beta T(c_p^2-1/3)\), with \(c_p\) the cosine of the momentum's polar angle,

\[
\Delta E_{2p,0}=\beta\,\frac{\mathrm{Ry}^*}4\,\frac4{15}=\frac{\beta\,\mathrm{Ry}^*}{15},
\qquad
\Delta E_{2p,\pm1}=-\beta\,\frac{\mathrm{Ry}^*}4\,\frac2{15}=-\frac{\beta\,\mathrm{Ry}^*}{30}.
\]

The splitting \(E_{2p,0}-E_{2p,\pm1}\) is \(\beta\,\mathrm{Ry}^*/10\). The \(m=0\) state has most of its momentum along the axis. When motion there costs more kinetic energy, \(\beta>0\), it rises; for \(\beta<0\) the order reverses. The sum over the three 2p states is zero, as it must be for a traceless perturbation.

## Second derivation: an anisotropic potential

The same anisotropy can be moved out of the kinetic energy. Set

\[
x=\sqrt{1-\tfrac\beta3}\,x',\quad
y=\sqrt{1-\tfrac\beta3}\,y',\quad
z=\sqrt{1+\tfrac{2\beta}3}\,z'.
\]

Each momentum is divided by the corresponding root, and the kinetic energy becomes \(p'^2/2\). The distance in the attraction becomes

\[
r^2=r'^2\left[\left(1-\frac\beta3\right)(1-c'^2)+\left(1+\frac{2\beta}3\right)c'^2\right]
=r'^2(1+\beta q),\qquad q=c'^2-\frac13 .
\]

The Hamiltonian is now

\[
H=\frac{p'^2}2-\frac1{r'\sqrt{1+\beta q}}
=\frac{p'^2}2-\frac1{r'}+\frac\beta2\frac q{r'}-\frac{3\beta^2}8\frac{q^2}{r'}+\cdots .
\]

The first-order term is an angular quadrupole in position space. In an s state \(\langle q\rangle=\frac13-\frac13=0\), so 1s and 2s again have no first-order shift. The same parity and axial symmetry make the \(n=2\) matrix diagonal.

For 2p the radial function is proportional to \(r'e^{-r'/2}\), so

\[
\left\langle\frac1{r'}\right\rangle=
\frac{\int_0^\infty r'^3e^{-r'}dr'}{\int_0^\infty r'^4e^{-r'}dr'}=\frac{3!}{4!}=\frac14 .
\]

The shifts, in units of \(2\,\mathrm{Ry}^*\), are

\[
\frac\beta2\cdot\frac4{15}\cdot\frac14=\frac\beta{30},\qquad
\frac\beta2\cdot\left(-\frac2{15}\right)\cdot\frac14=-\frac\beta{60}.
\]

Multiplying by two gives \(\beta/15\) and \(-\beta/30\) in \(\mathrm{Ry}^*\), as before.

## What each derivation assumes

Both need one band of each kind and positive masses. They use the interaction differently. The first derivation's symmetry argument holds for any central attraction \(v(r)\) with bound states: an isolated s level has no first-order shift, and a p level that is not degenerate with an f level splits by \(\beta\langle T\rangle(\frac4{15}+\frac2{15})=\frac25\beta\langle T\rangle\). For 2p the Coulomb law enters only through \(\langle T\rangle\). Higher Coulomb shells need more care: \(W\) couples 4p to the degenerate 4f, and the simple rule then fails.

In the second derivation a general \(v(r)\) becomes \(v(r'\sqrt{1+\beta q})\), whose first-order part is \(\frac\beta2q\,r'v'(r')\). The scaling argument, repeated for a general potential, gives \(2\langle T\rangle=\langle r'v'\rangle\), so the two shifts agree. The virial relation connects the two pictures.

The starting wavefunctions are not the same. A sphere in the primed coordinates is an ellipsoid in the unprimed ones, so part of the distortion of the state is already built into the second method. In the first method \(W\) is linear in \(\beta\); in the second the potential contains every power. Individual second-order terms therefore differ, though the total energy cannot.

## The first correction to 1s

The vanishing shift is a first-order result. To find the next term, apply \(W\) to \(\psi_0=e^{-r}/\sqrt\pi\). For a function \(f(r)\),

\[
\partial_z^2f=\frac{f'}r+c^2\left(f''-\frac{f'}r\right),\qquad
\nabla^2f=f''+\frac{2f'}r .
\]

Hence \((\partial_z^2-\nabla^2/3)f=(f''-f'/r)(c^2-\frac13)\). With \(p_z^2=-\partial_z^2\) and \(q=c^2-\frac13\),

\[
W\psi_0=-\frac\beta{2\sqrt\pi}\,s(r)\,q,\qquad s=\left(1+\frac1r\right)e^{-r}.
\]

This is a pure \(l=2\) function. The first-order change of the state is \(g(r)q\), where \((h+\frac12)g=\beta s/(2\sqrt\pi)\) and \(h\) is the radial form of \(H_0\) for \(l=2\).

Expand \(g=\sum_nc_nS_n\) in the complete set

\[
S_n=r^2e^{-r}L_k^{(5)}(2r),\qquad n=k+3\ge3 .
\]

For \(S=e^{-r}u\), the derivatives give

\[
\left(h+\tfrac12\right)S=e^{-r}\left[-\tfrac12u''+u'-\frac{u'}r+\frac{3u}{r^2}\right].
\]

Insert \(u=r^2L(X)\), \(X=2r\). The terms without a derivative of \(L\) sum to \(2rL\), and the rest are \(-r[XL''+(6-X)L']\). Laguerre's equation makes that bracket \(-kL\). Thus

\[
\left(h+\tfrac12\right)S_n=(k+2)\frac{S_n}r=\frac{n-1}rS_n .
\]

The needed integrals follow from the generating function \(\sum_kt^kL_k^{(5)}(X)=(1-t)^{-6}e^{-Xt/(1-t)}\):

\[
\int_0^\infty X^4e^{-X}L_k^{(5)}dX=24,\qquad
\int_0^\infty X^3e^{-X}L_k^{(5)}dX=6(k+1),
\]

because the sums over \(k\) are \(24/(1-t)\) and \(6/(1-t)^2\). The product of two generating functions, integrated with \(X^5e^{-X}\), gives \(120/(1-tt')^6\). This proves orthogonality and the norm \((k+5)!/k!\). Therefore

\[
A_n=\int_0^\infty S_n\,s\,r^2dr=\frac{24}{32}+\frac{6(k+1)}{16}=\frac{3n}8,
\]

\[
N_n=\int_0^\infty S_n^2\,r\,dr=\frac{(n+2)(n+1)n(n-1)(n-2)}{64}.
\]

Projecting the equation for \(g\) on \(S_n\) gives \(c_n=\beta A_n/[2\sqrt\pi(n-1)N_n]\). The angular integral is \(\int q^2d\Omega=4\pi(\frac15-\frac19)=16\pi/45\). The second-order energy \(\langle\psi_0|W|gq\rangle\), in units of \(2\,\mathrm{Ry}^*\), is

\[
E_2=-\frac{\beta^2}{4\pi}\frac{16\pi}{45}\sum_{n\ge3}\frac{A_n^2}{(n-1)N_n}
=-\frac45\beta^2\Sigma,\quad
\Sigma=\sum_{n\ge3}\frac n{(n^2-4)(n-1)^2(n+1)} .
\]

Partial fractions turn the summand into

\[
\frac{1/6}{n-2}-\frac{1/18}{n+2}+\frac{1/12}{n+1}-\frac{7/36}{n-1}-\frac{1/6}{(n-1)^2}.
\]

The first four coefficients add to zero, so the divergent harmonic sums cancel. Their missing initial terms leave \(\frac{25}{216}-\frac{33}{216}+\frac{42}{216}=\frac{17}{108}\). The last term gives \(-\frac16(\frac{\pi^2}6-1)\). So \(\Sigma=\frac{35}{108}-\frac{\pi^2}{36}=0.0499\), and

\[
E_{1s}=-\mathrm{Ry}^*\left[1+\left(\frac{14}{27}-\frac{2\pi^2}{45}\right)\beta^2\right]+O(\beta^3)
\approx-\mathrm{Ry}^*(1+0.0799\beta^2).
\]

The binding increases for either sign of \(\beta\), because the state can change shape to suit the masses.

## An AlN-like exciton

AlN suits the model because its crystal field leaves one valence band on top, separated from the next by roughly 200 meV. The following inputs are rough typical values: electron masses 0.30 across and 0.32 along the axis, hole masses 4 and 0.26, and static dielectric constants 8 and 9.5. Then

\[
\frac1{\mu_\perp}=\frac1{0.30}+\frac14=3.583,\qquad
w=\frac8{9.5}\left(\frac1{0.32}+\frac1{0.26}\right)=5.870,
\]

\[
\mu_0=\frac3{2(3.583)+5.870}=0.230,\qquad
\beta=0.230(5.870-3.583)=0.526 .
\]

With \(\bar\epsilon^2=76\), \(\mathrm{Ry}^*=41.2\) meV and \(a=2.0\) nm. First order puts \(2p_0\) higher by \(41.2\times0.526/15=1.45\) meV and \(2p_{\pm1}\) lower by 0.72 meV, a splitting of 2.17 meV.

This \(\beta\) is moderate, so the model was also solved without expanding in \(\beta\). The primed Hamiltonian was diagonalized numerically in Laguerre functions times spherical harmonics.

| Quantity | Low order (meV) | Diagonalization (meV) |
|---|---:|---:|
| 1s shift | −0.91 (second order) | −0.86 |
| 2p splitting | 2.17 (first order) | 2.04 |

First order overestimates the splitting by 6% of the diagonalized value. At \(\beta=0.1\) the two splittings are 0.01000 and 0.00982 \(\mathrm{Ry}^*\). At \(\beta=0.526\) the second-order terms alone would lower the splitting by 0.23 meV against the actual 0.13 meV, so higher orders matter there. At \(\beta=0.1\) the difference comes mainly from unequal second-order shifts: the curvatures of the numerical levels give \(-0.037\beta^2\) for \(2p_0\) and \(-0.017\beta^2\) for \(2p_{\pm1}\), in \(\mathrm{Ry}^*\).

The diagonalized 1s level lies at −42.1 meV. Light polarized along the axis conserves \(m\) and connects it to \(2p_0\) at 32.9 meV; light polarized across the axis reaches \(2p_{\pm1}\) at 30.8 meV.

## What a real layer changes

A binding energy of several tens of meV is the right size for AlN, but these inputs do not fix it to the meV. One insecure assumption is static screening. The binding is not small compared with the optical phonon energy, roughly 110 meV, so the lattice may follow the pair only partly. Replacing both dielectric constants by a rough high-frequency value of 4.4, with the masses unchanged, gives \(\beta=0.72\), \(\mathrm{Ry}^*=149\) meV and a first-order splitting of 10.7 meV. This is the opposite extreme of screening, not a prediction, and it overstates the effect on 2p: the 2p orbit is about ten times wider than the polaron radius, which is roughly 1 nm for the masses near 0.3 and smaller for the heavy hole mass, so the lattice screens it almost fully. A Haken-type potential, which passes from high-frequency screening at short distance to static screening at long distance, raises the 2p splitting by only 6 to 15% for hole masses of 4 and 0.26 in the polaron radius, with the band masses unchanged. That is one to two and a half times the 6% error of first order. The same potential deepens 1s to roughly −60 to −80 meV, depending on the hole mass and on how the anisotropic screening is interpolated, so for 1s the screening is a large uncertainty.

Coupling to lower valence bands can be sized by the square of the kinetic energy divided by the band separation. This gives \(41.2^2/200=8.5\) meV for 1s and \((41.2/4)^2/200=0.5\) meV for 2p. These are scales, not calculated shifts. Using the mean of \(T^2\) in place of the square of the mean gives 42 and 1.2 meV, so the 2p scale lies between a quarter and about 60% of the splitting.

An electric field \(F\) along the axis mixes 2s with \(2p_0\). Their dipole element has magnitude

\[
\left|\frac1{32\pi}\frac{4\pi}3\int_0^\infty(2-r)r^4e^{-r}dr\right|
=\left|\frac{48-120}{24}\right|=3
\]

in units of \(a\), before the dielectric stretch multiplies it by \(\sqrt{9.5/8}\). The coupling reaches half the first-order 2s–\(2p_0\) gap of 1.45 meV at

\[
F=\frac{1.45\ \mathrm{mV}}{2\times3\times2.0\ \mathrm{nm}\times\sqrt{9.5/8}}
\approx0.0011\ \mathrm{MV/cm}.
\]

The field scale for tearing the 1s pair apart, \(\mathrm{Ry}^*/(ea)\), is 0.2 MV/cm. The classical barrier along the axis drops below the 1s level already at about 0.025 MV/cm, and below \(2p_0\) at about 0.0012 MV/cm, close to the mixing field. Within this model, the simple 2p pattern therefore requires a nearly field-free region, not the depletion region of a power device, where fields can reach the MV/cm range.

Temperature and carriers set further conditions. At 300 K the thermal energy is 26 meV, more than the 2p binding of 9 to 11 meV; at 10 K it is 0.9 meV. In the isotropic reference state the mean 2p radius is \(5a=10\) nm, from \(\int r^5e^{-r}dr/\int r^4e^{-r}dr=5\). With the anisotropy of masses and screening kept, it is about 12 nm for \(2p_0\) and 9.4 nm for \(2p_{\pm1}\). The Debye length \(\sqrt{\epsilon_0\bar\epsilon k_BT/(e^2N)}\) for a carrier density \(N\) falls to 10 nm at \(1.2\times10^{17}\ \mathrm{cm^{-3}}\) and 300 K. That density is already far too high: in a Debye-screened potential \(2p_0\) is then no longer measurably bound and \(2p_{\pm1}\) keeps less than 1 meV. At \(10^{16}\ \mathrm{cm^{-3}}\) the 2p binding is down by about 40% and the splitting by about 6%. Finally, a level lifetime of \(\hbar/(2.04\ \mathrm{meV})=0.32\) ps gives a width equal to the splitting, so in a spectrum that contains both polarizations the two lines are near the limit of resolution: two Lorentzians of that width show a dip of 17% if equally strong and under 2% for a 1:2 ratio.

For the original decision, suppose that \(|\beta|\) is small enough for the second-order term to describe the remaining 1s shift, as it roughly does in this example, and that the single-band, static-screening model holds. The mean inverse mass \(1/\mu_0\), with its dielectric weighting, is then adequate for 1s when \(0.08\beta^2\) is below the relative accuracy required. The estimate is low for negative \(\beta\): the true shift is 16% larger at \(\beta=-0.526\) and 55% larger at \(\beta=-1\). For positive \(\beta\) it is 5% smaller than the estimate at \(\beta=1\) and 22% larger at \(\beta=2\). Near the ends of the allowed range of \(\beta\) this test fails, and the anisotropic problem must be solved. A calculation of the 2p splitting must keep the anisotropy in every case.
